Excess-Carrier Decay with a Background: From Hyperbolic to Exponential

**Problem**

A short light pulse ends at t = 0 and leaves a uniform density N of excess electron-hole pairs in a semiconductor film. The film is then dark. Electrons and holes recombine directly with each other, at a rate B times the product of their densities. There is no trapping, so the excess densities of electrons and holes stay equal; call both n(t). The temperature and B are constant.

(a) The equilibrium densities are p0 for holes and m0 for electrons. Show that n obeys

dn/dt = −B n (s + n)

and identify the background density s.

(b) Solve this equation for n(0) = N.

(c) Find the early and the late form of the decay, and state how far each can be trusted.

(d) Define a crossover between the two regimes and find its density and time. For which pulses does it exist? Could the crossover be read instead from the point where the early and late curves intersect?

(e) A further loss A n, with constant A, is added. What changes, and what can a measured decay then tell?

(f) Evaluate the results for a p-type GaAs film 1000 nm thick at 300 K, held between cladding layers of wider gap. Take p0 = 1×10¹⁷ cm⁻³, N = 1×10¹⁸ cm⁻³ and B = 2×10⁻¹⁰ cm³/s. Follow the photoconductivity with mobilities of 4000 cm²/(V s) for electrons and 300 cm²/(V s) for holes. Estimate what the model neglects.

**Solution**

**(a) The rate equation**

After the pulse the hole density is p0 + n and the electron density is m0 + n. Recombination removes pairs at the rate B(p0 + n)(m0 + n). Thermal generation creates pairs even in the dark, and in equilibrium it must balance recombination, so it equals B p0 m0. The net loss is

−dn/dt = B[(p0 + n)(m0 + n) − p0 m0].

Multiplying out the product gives p0 m0 + p0 n + m0 n + n². The first term cancels against thermal generation, and a factor n can be taken out of the rest:

−dn/dt = B n (p0 + m0 + n).

This is the stated equation, with

s = p0 + m0.

The background is the sum of both equilibrium densities. In a doped film the majority density dominates it, so here s ≈ p0.

The two parts of the loss have different meanings. The part B s n describes excess carriers meeting background carriers, whose number hardly depends on the pulse. The part B n² describes excess electrons meeting excess holes. No physical constant appears in the equation, so it has the same form in atomic units and in laboratory units.

**(b) The solution**

The equation is nonlinear in n but linear in the reciprocal u = 1/n. By the chain rule,

du/dt = −(1/n²) dn/dt = B(s + n)/n = B s u + B.

Write k = B s. A constant solution has k u + B = 0, which gives u = −B/k = −1/s. The difference u + 1/s therefore obeys

d(u + 1/s)/dt = k (u + 1/s),

and grows as e^(kt). At t = 0 it equals 1/N + 1/s. Hence

1/n = (1/N + 1/s) e^(kt) − 1/s.

To invert this, multiply both sides by s N e^(−kt). The right side becomes (s + N) − N e^(−kt), so that

n(t) = s N e^(−kt) / [s + N(1 − e^(−kt))].

At t = 0 the bracket is s and n = N, as required. When s → 0 at fixed t, 1 − e^(−kt) → B s t. A factor s then cancels, leaving N/(1 + B N t), the solution of dn/dt = −B n².

The formula was also compared with direct numerical integration of the rate equation for N/s = 0.5, 1.5, 10 and 1000, up to kt = 15. The largest relative difference was 7.6×10⁻¹².

**(c) The early and late forms**

Let x = kt and r = N/s. The natural early form is the solution without background,

n_h = N/(1 + B N t).

To judge it, compare reciprocals. Since B t = x/s,

1/n_h = 1/N + x/s,

1/n = e^x/N + (e^x − 1)/s.

For x ≥ 0 we have e^x ≥ 1 and e^x − 1 ≥ x, so each term of 1/n is at least as large as its partner in 1/n_h. Also 1 − e^(−x) ≤ x, which on multiplication by e^x gives e^x − 1 ≤ x e^x. Each term of 1/n is therefore at most e^x times its partner. Together,

1 ≤ n_h/n ≤ e^x.

The hyperbola lies above the true density, because it omits a loss, and it is accurate while kt ≪ 1.

This accuracy does not by itself make the decay look hyperbolic. For that, B N t must also be large, so that n_h ≈ 1/(B t) and the initial density has been forgotten. Both conditions hold in the window

1/(B N) ≪ t ≪ 1/(B s).

The ends of the window differ by the factor N/s, so a clear 1/t stretch needs N ≫ s. For N/s = 10000 and kt = 0.01, the numerical solution has a slope of −0.995 on a plot of ln n against ln t, close to the −1 of a pure 1/t law.

At late times e^(−x) is small and the bracket in the solution tends to s + N. This gives the tail

n_l = [s N/(s + N)] e^(−kt),

with lifetime 1/k = 1/(B s). Its error follows by division:

n_l/n = [s + N(1 − e^(−x))]/(s + N) = 1 − [N/(N + s)] e^(−x).

The tail lies below the true density and approaches it from there.

Its prefactor has a simple meaning. Extrapolated back to t = 0, the tail starts at s N/(s + N), which is smaller than s for any N. A stronger pulse cannot raise this intercept beyond the background density, because the additional pairs are lost in the fast early decay.

For a weak pulse, N ≪ s, the prefactor is nearly N, and the decay is close to N e^(−kt) from the start.

**(d) The crossover**

The relative decay rate is

−d ln n/dt = B(s + n).

It falls as n falls, and its final value is B s. The linear and quadratic losses are equal when B s n = B n², that is, at

n = s.

The relative rate is then 2 B s, twice its final value. This gives a definition that can be applied to a measured curve: the crossover is the moment at which the relative decay rate is twice that of the final exponential.

For the time, solve the reciprocal form in (b) for the exponential:

e^(kt) = (1/n + 1/s)/(1/N + 1/s) = N(s + n)/[n(N + s)].

The second equality follows on multiplying numerator and denominator by s and clearing the fractions. The time to reach any density n is thus

t = (1/k) ln{N(s + n)/[n(N + s)]}.

Setting n = s gives

t_c = [1/(B s)] ln[2N/(N + s)].

The logarithm is positive when 2N > N + s, that is, when N > s. If N = s, the two losses are equal at the start. If N < s, the linear loss leads from the start and there is no crossover. For N ≫ s,

t_c → ln 2/(B s),

which no longer depends on the pulse strength. The background sets the time scale, because a strong pulse quickly decays to a density that has forgotten N.

The change of regime is gradual. At t_c we have e^(−kt_c) = (N + s)/(2N), and the error formula for the tail gives

n_l/n = 1 − [N/(N + s)] (N + s)/(2N) = 1/2.

At the crossover the tail is half the true density, whatever the value of N > s. The time t_c marks equal losses; it is not the time from which the exponential is accurate.

Now consider the proposed intersection. The ratio of the two limiting curves is

R = n_h/n_l = [N/(1 + r x)] (s + N) e^x/(s N) = (1 + r) e^x/(1 + r x).

Its logarithmic derivative is

d ln R/dx = 1 − r/(1 + r x).

For r > 1 this is negative at x = 0 and increases with x. It vanishes where 1 + r x = r, so R has its minimum at

x = 1 − 1/r, with R_min = (1 + 1/r) e^(1 − 1/r).

Both factors of R_min exceed 1. For r ≤ 1 the derivative is not negative for any x ≥ 0, so the smallest ratio is R(0) = 1 + r, which also exceeds 1. The two curves never intersect. For strong pulses their closest approach is still a factor near e, and the crossover cannot be read from an intersection.

A different convention picks the time at which both forms are wrong by the same factor, n_h/n = n/n_l. It gives a somewhat different time, as the example shows, so a quoted crossover time needs its definition.

**(e) An additional linear loss**

With the loss A n included,

dn/dt = −A n − B n(s + n) = −B n (s + A/B + n).

This is the original equation with s replaced by

s′ = s + A/B.

All results above carry over with s′ in place of s. The final relative rate becomes B s′ = B s + A, and the linear and quadratic losses are equal at n = s′.

The decay contains s and A in this one combination. Even the complete curve n(t) cannot separate background recombination from a constant linear loss; an independent value of s is needed.

There is a second limit on what can be inferred. If the signal is proportional to n but its absolute scale is unknown, only n/N is measured. Dividing the solution by N, and the numerator and denominator by s, gives

n/N = e^(−kt)/[1 + r(1 − e^(−kt))].

This contains k and the ratio r = N/s, but not B separately. A value of B requires an absolute density: either N, or s if there is no additional linear loss, since then B = k/s. If n is known absolutely, a plot of −d ln n/dt against n is a straight line with slope B and intercept B s (or B s′).

**(f) The GaAs film**

The equilibrium electron density is about 5×10⁻⁵ cm⁻³, so s = p0 is an excellent approximation. The two time scales are

1/(B N) = 1/(2×10⁻¹⁰ × 1×10¹⁸ s⁻¹) = 5 ns,

1/(B p0) = 1/(2×10⁻¹⁰ × 1×10¹⁷ s⁻¹) = 50 ns.

With N/p0 = 10, the crossover time is

t_c = 50 ns × ln(20/11) = 29.9 ns,

or 1.24×10⁹ atomic units of time. The crossover density is 1×10¹⁷ cm⁻³, or 1×10⁻⁷ Å⁻³. The strong-pulse limit would be 50 ns × ln 2 = 34.7 ns, so this pulse is not yet in that limit.

The densities, in units of 10¹⁷ cm⁻³, are:

t (ns) | n | n_h | n_l
0 | 10.0 | 10.0 | 0.909
5 | 4.64 | 5.00 | 0.823
29.9 | 1.00 | 1.43 | 0.500
50 | 0.503 | 0.909 | 0.334
100 | 0.140 | 0.476 | 0.123
200 | 0.0169 | 0.244 | 0.0167

At 5 ns the hyperbola is 8% above the solution, within the bound e^0.1 − 1, or about 11%. At t_c it is 43% too high. The tail is 50% too low at t_c, 12% too low at 100 ns and under 2% too low at 200 ns. The window for a 1/t law runs only from 5 to 50 ns, too narrow for both inequalities in (c) to hold well. This decay starts along the hyperbola but has no clean 1/t stretch.

The limiting curves come closest at 45 ns, where they still differ by a factor of 2.7. Their errors are equal, as factors, at 42 ns. The two conventions for the crossover thus give 30 ns and 42 ns for the same decay.

The photoconductivity is

Δσ = e(μ_e + μ_h) n.

With constant mobilities it falls from 689 S/cm at t = 0 to 69 S/cm at t_c. If the mobility were instead reduced in proportion to n, by 20% at n = N, then Δσ, taken as mobility times n, would initially decay at a relative rate 25% lower than n does. At t_c the difference would be 2%. This estimate omits any change in the conductivity of the background holes. The small figure at t_c follows from the assumed linear law. Empirical mobilities of GaAs vary roughly as a weak power of the density of scatterers; if the added holes are counted as scatterers, such a law gives a drop of 30 to 40% at n = N and a relative rate lower by about 20% at t = 0 and by 7 to 10% at t_c. A density-dependent mobility thus distorts the early part of a photoconductivity curve most, but the crossover region is not free of it. The tail, where n ≪ p0, is less affected, but by (e) its rate also contains any additional linear loss.

**What the model neglects.** The following estimates use rough typical values for a well-passivated film. Each percentage is the change in the time taken for n to fall from N to p0, relative to t_c, with p0, N, the dilute value of B and the reabsorbed share of the emitted light (discussed below) held fixed.

- A defect lifetime of 1000 ns shortens the time by 1.6%.
- An interface recombination velocity of 20 cm/s at both faces shortens it by 0.6%.
- Auger recombination, with a coefficient of 2×10⁻³⁰ cm⁶/s for each carrier type, shortens it by 0.7%. Its rate at t = 0 is 2% of the radiative rate.
- Carrier degeneracy, through its effect on emission alone, lengthens it by 4.3%. The initial electron density exceeds the effective conduction-band density of states, 4.4×10¹⁷ cm⁻³. With one parabolic band for each carrier type and momentum-conserving emission, Fermi occupations reduce B to 0.88 of its dilute value at n = N, and to 0.98 at n = p0 (masses 0.067 and 0.5 electron masses). These figures depend on the band model: masses of 0.063 and 0.45 give 0.865 at n = N and a lengthening of 5.0%, and adding a light-hole band gives 0.82 and 6.6%.

With all four included, the time changes by +1.3%. This small figure results from partial cancellation, so it does not mean that each effect is equally small. It also depends on the fixed reabsorbed share. Filled bands absorb less light, so more light escapes at high density and the net B rises. Simple parabolic-band estimates lower the share from 0.6 to between 0.4 and 0.5 at n = N: nearer 0.4 if no light is guided along the film, nearer 0.5 if cladding of lower refractive index guides part of it. In either case this reverses the sign of the degeneracy correction and makes the total a shortening, of about 5 to 11% depending on the optical geometry. A constant B is therefore only a rough approximation early in this decay. The list is also not complete. At 300 K the acceptors capture some of the added holes, so the free excesses are not exactly equal. For binding energies of 13 to 26 meV, and with bound holes taken not to recombine, this lengthens the time by 4 to 6%; screening of the acceptors and recombination with bound holes reduce the effect. The two linear losses act in the tail as well: by (e), they raise the effective background to 1.07×10¹⁷ cm⁻³ and shorten the final lifetime from 50 to 46.7 ns.

**Comparison with real films.** The doping, pulse density and film thickness lie in a realistic range for GaAs films between cladding layers, but B needs care. Part of the emitted light is absorbed again in the film and recreates pairs. The value used here is a net one: an emission coefficient of 5×10⁻¹⁰ cm³/s, reduced by an assumed reabsorbed share of 0.60. If all the light escaped, with p0 and N unchanged, t_c would be 12 ns instead of 30 ns. The reabsorbed share depends on thickness, on optical surroundings and, at high density, on the carriers themselves, so this uncertainty outweighs the four corrections above.

Passivation is the other critical condition. In the film considered, diffusion evens out the density across the thickness with a time constant of at most about 0.13 ns, much shorter than 5 ns, which supports the assumption of uniform density. At bare GaAs surfaces recombination is far faster than at good cladding interfaces. If both faces removed carriers instantly, the slowest density profile would be a half sine wave across the film. It has the same wavenumber, π divided by the thickness, as the slowest non-uniform profile between perfectly passive faces. The same diffusion time would then limit the lifetime, and the 30 ns crossover would disappear.

The result should not be carried over unchanged to amorphous oxide films in which holes are trapped. The free electron and hole excesses are then no longer equal, and the product law with a single n loses its basis. A slow photoconductivity tail in such a film cannot be identified with 1/(B s) without separate evidence.

The numerical output below lists the values obtained with a reabsorbed share that does not change during the decay.

Calculated quantities

```
Largest relative error of closed solution: 7.6e-12
Log-log slope, N/s = 10000, at B s t = 0.01: -0.995
Temperature: 300 K; film thickness: 1000 nm
Background holes p0: 1.00e+17 cm^-3
Initial excess N: 1.00e+18 cm^-3; N/p0 = 10.0
Emission coefficient: 5.00e-10 cm^3/s
Reabsorbed share of light: 0.60
Net coefficient B: 2.00e-10 cm^3/s
Initial time scale 1/(B N): 5.00 ns
Final lifetime 1/(B p0): 50.00 ns
Crossover time t_c: 29.89 ns = 1.236e+09 a.u.
Strong-pulse limit ln2/(B p0): 34.66 ns
Crossover density: 1.000e+17 cm^-3 = 1.000e-07 angstrom^-3
Tail extrapolated to t=0: 9.091e+16 cm^-3
Equal-error time of limiting forms: 41.98 ns
Time when n = 0.1 p0: 115.13 ns
Closest approach of limiting curves: at 45.00 ns, ratio 2.706
t (ns) | n | hyperbola | tail (all cm^-3)
   0.00 | 1.000e+18 | 1.000e+18 | 9.091e+16
   5.00 | 4.636e+17 | 5.000e+17 | 8.226e+16
  29.89 | 1.000e+17 | 1.433e+17 | 5.000e+16
  50.00 | 5.025e+16 | 9.091e+16 | 3.344e+16
 100.00 | 1.403e+16 | 4.762e+16 | 1.230e+16
 200.00 | 1.693e+15 | 2.439e+16 | 1.665e+15
Mobilities: electrons 4000, holes 300 cm^2/(V s)
Photoconductivity at t=0: 688.9 S/cm
Photoconductivity at t_c: 68.9 S/cm
Defect lifetime: 1000 ns
Interface velocity: 20 cm/s, loss rate 4.00e+05 1/s
Auger coefficient (each type): 2.0e-30 cm^6/s
Auger/radiative rate at t=0: 0.021
Masses: electron 0.067, hole 0.5 m_e; gap 1.42 eV
Band densities Nc, Nv: 4.35e+17, 8.87e+18 cm^-3
Degeneracy factor of B at n=N: 0.880
Degeneracy factor of B at n=p0: 0.982
Shift of time to n=p0, defects: -1.55 %
Shift of time to n=p0, interfaces: -0.63 %
Shift of time to n=p0, Auger: -0.66 %
Shift of time to n=p0, degeneracy: +4.32 %
Shift of time to n=p0, all four: +1.30 %
Final lifetime with defects and interfaces: 46.73 ns
Effective background with these: 1.070e+17 cm^-3
t_c without reabsorption: 11.96 ns
Equilibrium electrons: 5.4e-05 cm^-3
Time to even out across film (upper bound): 0.131 ns
Signal rate change, 20 % mobility drop, t=0: -25.0 %
Signal rate change, same drop, at t_c: -2.0 %
```
